# Coulomb limit of the Yukawa scattering amplitude and its screening phase: a program that tests the result

```python
# Yukawa -> Coulomb limit of the scattering amplitude (Hartree units, mass 1).
# V = kappa exp(-mu r)/r, eta = kappa/k, q = 2k sin(theta/2), sigma_l = arg Gamma(l+1+i eta),
# f_C = -(2 eta k/q^2) exp(-i eta ln sin^2(theta/2) + 2 i sigma_0), eps = eta mu/k.
# Claims under test, for mu -> 0 and theta != 0:
#   phi = -eta [ln(2k/mu) - gamma]
#   delta_l = sigma_l + phi + eta eps [ln(k/mu) - gamma - Re psi(l+1+i eta)] + ...
#   f_mu/(f_C e^{2i phi}) - 1 = eps{-1 + 2i eta[ln(q/2mu) - gamma - Re psi(1+i eta)]} + ...
#   Dalitz: f2 = 2 kappa^2/(qA) [2 atan(mu q/2A) + i ln((A+kq)/(A-kq))],
#   A^2 = mu^4 + 4k^2 mu^2 + k^2 q^2, tending to the kappa^2 term of f_C e^{2i phi}.
import numpy as np
import mpmath as mp
from scipy.special import (loggamma, psi, spherical_jn, spherical_yn,
                           eval_legendre, k0)
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
from numpy.polynomial.legendre import leggauss

GAMMA = np.euler_gamma


def sigma(l, eta):
    return loggamma(l + 1 + 1j * eta).imag


def phi(eta, k, mu):
    return -eta * (np.log(2 * k / mu) - GAMMA)


def f_coulomb(eta, k, th):
    s2 = np.sin(th / 2) ** 2
    return -eta / (2 * k * s2) * np.exp(-1j * eta * np.log(s2) + 2j * sigma(0, eta))


def dalitz(kappa, k, q, mu):
    A = np.sqrt(mu**4 + 4 * k**2 * mu**2 + k**2 * q**2)
    log = np.log((A + k * q) ** 2 / (mu**4 + 4 * k**2 * mu**2))  # same ratio, no cancellation
    return 2 * kappa**2 / (q * A) * (2 * np.arctan(mu * q / (2 * A)) + 1j * log)


def s_matrix(l, kappa, k, mu, step=0.2):
    """exp(2i delta_l) from the radial equation, fourth-order Magnus propagation."""
    R = 20 / mu
    inner = np.geomspace(1e-4 / k, 10 / k, int(np.log(1e5) * 10 / step) + 1)
    outer = np.linspace(10 / k, R, int((R - 10 / k) * k / step) + 2)
    r = np.concatenate([inner, outer[1:]])
    cent = l * (l + 1.0)

    def w(x):
        return cent / x**2 + 2 * kappa * np.exp(-mu * x) / x - k**2

    u = np.ones(len(l))
    v = (l + 1) / r[0] + kappa / (l + 1.0)
    for start in range(0, len(r) - 1, 400):
        seg = r[start:start + 401]
        h = np.diff(seg)[:, None]
        mid = seg[:-1, None] + h / 2
        w1, w2 = w(mid - h * np.sqrt(3) / 6), w(mid + h * np.sqrt(3) / 6)
        a = np.sqrt(3) / 12 * h**2 * (w1 - w2)
        c = h * (w1 + w2) / 2
        D = a * a + h * c
        s = np.sqrt(np.abs(D)) + 1e-300
        C = np.where(D > 0, np.cosh(s), np.cos(s))
        S = np.where(D > 0, np.sinh(s), np.sin(s)) / s
        m11, m12, m21, m22 = C + S * a, S * h, S * c, C - S * a
        for i in range(len(h)):
            u, v = m11[i] * u + m12[i] * v, m21[i] * u + m22[i] * v
            n = np.abs(u) + np.abs(v)
            u = u / n
            v = v / n
    x = k * R
    j, y = spherical_jn(l, x), spherical_yn(l, x)
    dj = k * (j + x * spherical_jn(l, x, derivative=True))
    dy = k * (y + x * spherical_yn(l, x, derivative=True))
    num, den = u * dj - v * x * j, u * dy - v * x * y
    return (den + 1j * num) / (den - 1j * num)


def amplitude(kappa, k, mu, thetas, step=0.2):
    l = np.arange(int(16 * k / mu) + 1)
    S = s_matrix(l, kappa, k, mu, step)
    f = [np.sum((2 * l + 1) * (S - 1) * eval_legendre(l, np.cos(t))) / (2j * k)
         for t in thetas]
    return np.array(f), S


def second_born_quadrature(kappa, k, th, mu):
    """Defining 3D momentum integral: principal value plus on-shell pole."""
    c, wc = leggauss(100)
    az = 2 * np.pi * np.arange(128) / 128
    cos_out = (c[:, None] * np.cos(th)
               + np.sqrt(1 - c**2)[:, None] * np.sin(th) * np.cos(az)[None, :])

    def angular(p):
        b = p * p + k * k + mu * mu
        g = 1 / ((b - 2 * p * k * c)[:, None] * (b - 2 * p * k * cos_out))
        return 2 * np.pi * np.dot(wc, g.mean(axis=1))

    t, wt = leggauss(200)
    p = k * (1 + t) / (1 - t)
    W, Wk = np.array([angular(x) for x in p]), angular(k)
    pv = np.sum(wt * 2 * k / (1 - t) ** 2 * (p**2 * W - k**2 * Wk) / (p**2 - k**2))
    return 2 * kappa**2 / np.pi**2 * (pv + 1j * np.pi * k * Wk / 2)


def cs(z):
    return f"{z.real:+.5f}{z.imag:+.5f}i"


kappa, k = -1.0, 2.0
eta = kappa / k
angles = np.radians([60.0, 90.0, 150.0])
qs = 2 * k * np.sin(angles / 2)
print(f"kappa = {kappa}, k = {k} 1/bohr, eta = {eta}")
print(f"E = {k*k/2:.4f} Ha = {k*k/2*pc['Hartree energy in eV'][0]:.3f} eV")

# Dalitz form against three independent evaluations, at finite screening.
mu_t, small = 0.8, 0.04
fp, fm, f0 = (amplitude(x, k, mu_t, angles, 0.1)[0] for x in (small, -small, 0.0))
print(f"second Born f2/kappa^2 at mu = {mu_t} 1/bohr (bohr):")
for i, (th, q) in enumerate(zip(angles, qs)):
    closed = dalitz(1.0, k, q, mu_t)
    direct = second_born_quadrature(1.0, k, th, mu_t)

    def g(y):
        lam = np.sqrt(mu_t**2 + y * (1 - y) * q**2)
        return 2 / (lam * (mu_t**2 - 2j * k * lam))
    feyn = quad(lambda y: g(y).real, 0, 1)[0] + 1j * quad(lambda y: g(y).imag, 0, 1)[0]
    even = (fp[i] + fm[i] - 2 * f0[i]) / (2 * small**2)
    odd = (fp[i] - fm[i]) / (2 * small)
    assert abs(direct / closed - 1) < 1e-8
    assert abs(feyn / closed - 1) < 1e-7
    assert abs(even / closed - 1) < 3e-3      # fourth Born order remains
    assert abs(odd * (q**2 + mu_t**2) / -2 - 1) < 5e-3   # third order remains
    print(f" {np.degrees(th):.0f} deg: closed {cs(closed)} 3D {cs(direct)} waves {cs(even)}")

# Coulomb amplitude against its partial-wave series multiplied by (1-x)^3.
l = np.arange(404)
coef = (2 * l + 1) * np.exp(2j * sigma(l, eta)) / (2j * k)
for _ in range(3):
    m = np.arange(len(coef) - 1)
    below = np.concatenate([[0], coef[:-2]])
    coef = coef[:-1] - (m + 1) / (2 * m + 3) * coef[1:] - m / (2 * m - 1) * below
for th in angles:
    series = np.sum(coef * eval_legendre(m, np.cos(th))) / (1 - np.cos(th)) ** 3
    assert abs(series / f_coulomb(eta, k, th) - 1) < 1e-6

# Low partial waves, attractive and repulsive.
ls, kaps = np.tile(np.arange(4), 2), np.repeat([-1.0, 1.0], 4)
et = kaps / k
misses = []
for mu in (0.016, 0.004):
    dev = np.angle(s_matrix(ls, kaps, k, mu)
                   * np.exp(-2j * (sigma(ls, et) + phi(et, k, mu)))) / 2
    pred = et**2 * mu / k * (np.log(k / mu) - GAMMA - psi(ls + 1 + 1j * et).real)
    misses.append(np.abs(dev / pred - 1))
assert np.all(misses[1] < 0.05) and misses[1].max() < 0.5 * misses[0].max()
print(f"delta_l - sigma_l - phi at mu = {mu} 1/bohr (rad), exact / predicted:")
for a_, b_, c_, d_ in zip(et, ls, dev, pred):
    print(f" eta = {a_:+.1f}, l = {b_}: {c_:.6f} / {d_:.6f}")

# Pointwise limit of the full amplitude.
coarse, fine = (amplitude(kappa, k, 0.16, angles, s)[0] for s in (0.2, 0.1))
assert np.all(np.abs(coarse / fine - 1) < 1e-4)
fC = f_coulomb(eta, k, angles)
print(f"theta = 90 deg: q = {qs[1]:.5f} 1/bohr, sigma_0 = {sigma(0, eta):.5f} rad")
print(f"f_C = {cs(fC[1])} bohr, |f_C| = {abs(fC[1]):.5f} bohr")
print("mu (1/bohr), phi (rad), f_mu (bohr), ratio-1 exact, predicted:")
errs, resid = [], []
for mu in (0.16, 0.08, 0.04, 0.02):
    f, S = amplitude(kappa, k, mu, angles)
    dev = f / (fC * np.exp(2j * phi(eta, k, mu))) - 1
    pred = eta * mu / k * (-1 + 2j * eta * (np.log(qs / (2 * mu)) - GAMMA
                                            - psi(1 + 1j * eta).real))
    errs.append(np.abs(dev))
    resid.append(np.abs(dev - pred))
    print(f" {mu:.2f} {phi(eta, k, mu):.5f} {cs(f[1])} {cs(dev[1])} {cs(pred[1])}")
errs, resid = np.array(errs), np.array(resid)
assert np.all(errs[1:] < 0.8 * errs[:-1]) and np.all(errs[-1] < 0.05)
assert np.all(resid[-1] < 0.12 * np.abs(pred)) and np.all(resid[-1] < 0.5 * resid[-2])
no_phase = np.abs(f / fC - 1)
no_gamma = np.abs(f / (fC * np.exp(-2j * eta * np.log(2 * k / mu))) - 1)
assert np.all(no_phase > 1.0) and np.all(no_gamma > 0.4)
print(f"mu = {mu} 1/bohr, screening length {1/mu:.1f} bohr, eps = {eta*mu/k:.5f}")
for i in (0, 2):
    print(f" {np.degrees(angles[i]):.0f} deg ratio-1: {cs(dev[i])}, predicted {cs(pred[i])}")
print(f"|ratio-1| at 90 deg without phi {no_phase[1]:.4f}, without gamma {no_gamma[1]:.4f}")
for L in (50, 100, 200):
    exact, eik = np.angle(S[L]) / 2, -eta * k0(mu * (L + 0.5) / k)
    assert abs(exact - eik) < 2e-3
    print(f" l = {L}: delta {exact:.5f} rad, -eta K0 {eik:.5f} rad, "
          f"sigma+phi {sigma(L, eta)+phi(eta, k, mu):.5f} rad")

# Second-order Taylor coefficient of f_C e^{2i phi} against the Dalitz term.
mp.mp.dps = 30
mu_s = 1e-3
for th, q in zip(angles, qs):
    s2 = mp.sin(mp.mpf(th) / 2) ** 2

    def limit(x):
        e = x / k
        return (-e / (2 * k * s2) * mp.exp(-1j * e * mp.log(s2))
                * mp.gamma(1 + 1j * e) / mp.gamma(1 - 1j * e)
                * mp.exp(-2j * e * (mp.log(2 * k / mu_s) - mp.euler)))
    c2 = complex(mp.taylor(limit, 0, 2)[2])
    d2 = dalitz(1.0, k, q, mu_s)
    assert abs(c2.real) < 1e-12 and abs(d2.imag / c2.imag - 1) < 1e-5
    assert abs(c2.imag * k * q**2 / (4 * np.log(q / mu_s)) - 1) < 1e-10
    assert abs(d2.real * k**2 * q**2 / (2 * mu_s) - 1) < 1e-4
    print(f"mu = {mu_s}, {np.degrees(th):.0f} deg: Im f2/kappa^2 {d2.imag:.7f}, "
          f"Taylor {c2.imag:.7f} bohr")

# Worked example, Born terms and cross section.
q = qs[1]
f1, f2 = -2 * kappa / (q**2 + mu**2), dalitz(kappa, k, q, mu)
print(f"example theta = 90 deg, mu = {mu} 1/bohr:")
print(f" A = {np.sqrt(mu**4+4*k*k*mu*mu+k*k*q*q):.6f} 1/bohr^2, kq = {k*q:.6f} 1/bohr^2")
print(f" f1 = {f1:.6f} bohr, f2 = {cs(f2)} bohr, f2/f1 = {cs(f2/f1)}")
print(f" -2 eta ln(q/mu) = {-2*eta*np.log(q/mu):.5f} rad, -eps = {-eta*mu/k:.5f}")
extra = 2 * (sigma(0, eta) + GAMMA * eta)
total = -2 * eta * np.log(q / mu) + extra
exact_phase = np.angle(f[1] / f1) % (2 * np.pi)
assert abs(exact_phase - total % (2 * np.pi)) < 0.05
print(f" 2(sigma_0+gamma eta) = {extra:.5f} rad, limit phase = {total:.5f} rad")
print(f" exact arg(f_mu/f1) = {exact_phase:.5f} rad")
ang2 = (pc['Bohr radius'][0] * 1e10) ** 2
assert abs(abs(f[1] / fC[1]) ** 2 - 1) < 0.03
print(f" |f_mu|^2 = {abs(f[1])**2:.6f} bohr^2/sr = {abs(f[1])**2*ang2:.6f} A^2/sr")
print(f" Rutherford = {abs(fC[1])**2:.6f} bohr^2/sr = {abs(fC[1])**2*ang2:.6f} A^2/sr")
print(f" |f1+f2|^2 = {abs(f1+f2)**2:.6f} bohr^2/sr")
print("all tests passed")
```

It prints:

```
kappa = -1.0, k = 2.0 1/bohr, eta = -0.5
E = 2.0000 Ha = 54.423 eV
second Born f2/kappa^2 at mu = 0.8 1/bohr (bohr):
 60 deg: closed +0.05956+0.39995i 3D +0.05956+0.39995i waves +0.05944+0.39982i
 90 deg: closed +0.03715+0.28534i 3D +0.03715+0.28534i waves +0.03704+0.28521i
 150 deg: closed +0.02249+0.19711i 3D +0.02249+0.19711i waves +0.02239+0.19699i
delta_l - sigma_l - phi at mu = 0.004 1/bohr (rad), exact / predicted:
 eta = -0.5, l = 0: 0.002990 / 0.002983
 eta = -0.5, l = 1: 0.002596 / 0.002583
 eta = -0.5, l = 2: 0.002372 / 0.002348
 eta = -0.5, l = 3: 0.002227 / 0.002186
 eta = +0.5, l = 0: 0.002977 / 0.002983
 eta = +0.5, l = 1: 0.002570 / 0.002583
 eta = +0.5, l = 2: 0.002323 / 0.002348
 eta = +0.5, l = 3: 0.002144 / 0.002186
theta = 90 deg: q = 2.82843 1/bohr, sigma_0 = 0.24406 rad
f_C = +0.24750+0.03527i bohr, |f_C| = 0.25000 bohr
mu (1/bohr), phi (rad), f_mu (bohr), ratio-1 exact, predicted:
 0.16 1.32083 -0.24781+0.07106i +0.02797+0.08151i +0.04000+0.07723i
 0.08 1.66740 -0.23550-0.09619i +0.01612+0.05393i +0.02000+0.05248i
 0.04 2.01398 -0.12308-0.22027i +0.00875+0.03364i +0.01000+0.03317i
 0.02 2.36055 +0.04259-0.24756i +0.00460+0.02019i +0.00500+0.02005i
mu = 0.02 1/bohr, screening length 50.0 bohr, eps = -0.00500
 60 deg ratio-1: +0.00436+0.01834i, predicted +0.00500+0.01832i
 150 deg ratio-1: +0.00471+0.02183i, predicted +0.00500+0.02161i
|ratio-1| at 90 deg without phi 1.3970, without gamma 0.5513
 l = 50: delta 0.45912 rad, -eta K0 0.45809 rad, sigma+phi 0.39955 rad
 l = 100: delta 0.20929 rad, -eta K0 0.20901 rad, sigma+phi 0.05547 rad
 l = 200: delta 0.05663 rad, -eta K0 0.05660 rad, sigma+phi -0.28986 rad
mu = 0.001, 60 deg: Im f2/kappa^2 3.8004494, Taylor 3.8004512 bohr
mu = 0.001, 90 deg: Im f2/kappa^2 1.9868685, Taylor 1.9868690 bohr
mu = 0.001, 150 deg: Im f2/kappa^2 1.1065471, Taylor 1.1065473 bohr
example theta = 90 deg, mu = 0.02 1/bohr:
 A = 5.657420 1/bohr^2, kq = 5.656854 1/bohr^2
 f1 = 0.249988 bohr, f2 = +0.00125+1.23782i bohr, f2/f1 = +0.00500+4.95153i
 -2 eta ln(q/mu) = 4.95174 rad, -eps = 0.00500
 2(sigma_0+gamma eta) = -0.08910 rad, limit phase = 4.86264 rad
 exact arg(f_mu/f1) = 4.88274 rad
 |f_mu|^2 = 0.063102 bohr^2/sr = 0.017670 A^2/sr
 Rutherford = 0.062500 bohr^2/sr = 0.017502 A^2/sr
 |f1+f2|^2 = 1.595322 bohr^2/sr
all tests passed
```
